# Coupled plasmon–LO phonon branches in n-type GaAs versus carrier density

## Problem

GaAs has two atoms per primitive cell and cubic symmetry. Its long-wave optical vibration is described by one relative displacement $\mathbf u$ of the Ga sublattice against the As sublattice. Without carriers, the transverse (TO) frequency is $\omega_T$ and the longitudinal (LO) frequency is $\omega_L$. Donors now supply conduction electrons of density $n$ and band mass $m$. Their plasma frequency, screened by the clamped-ion dielectric constant $\varepsilon_\infty$, is defined by

$$\omega_p^2=\frac{4\pi n}{m\varepsilon_\infty}.$$

Hartree atomic units are used, with the Gaussian factor $4\pi$. The dielectric constant with relaxed ions but without carriers is $\varepsilon_0$.

1. Find the two longitudinal frequencies $\omega_\pm(n)$ for wavevector $q\to0$.
2. Show that the lower branch starts along the line $\omega_p\sqrt{\varepsilon_\infty/\varepsilon_0}$ and rises to $\omega_T$.
3. Find the smallest separation of the branches and the density at which it occurs.
4. Evaluate the results for Born charge $Z=2$, reduced ion mass $\mu=66000$, cell volume $\Omega=300$, $\varepsilon_\infty=10$, $\omega_T=1.2$ mHa and $m=0.07$.

These are round model parameters of a size typical of GaAs, not data for it. The ions are harmonic, the band is parabolic and isotropic, and damping is neglected. The carriers are assumed not to change $\omega_T$, $Z$ or $\varepsilon_\infty$. They respond locally, which for degenerate carriers requires $qv_F\ll\omega$, with $v_F$ their Fermi velocity. For nondegenerate carriers the thermal speed takes the place of $v_F$.

## First estimate by scaling

At low density the plasma oscillation is slow compared with the lattice vibration. The ions then follow its electric field as they would follow a static one, so the carriers are screened by $\varepsilon_0$ instead of $\varepsilon_\infty$:

$$\omega_-^2\approx\frac{4\pi n}{m\varepsilon_0}
=\omega_p^2\,\frac{\varepsilon_\infty}{\varepsilon_0}.$$

The branch thus starts at zero frequency; the expression in question 2 is its initial asymptote, proportional to $\sqrt n$.

At high density the carriers are fast compared with the lattice. They cancel the electric field that the moving ions would set up. That field is what distinguishes an LO from a TO vibration, so the ions are left oscillating at $\omega_T$.

The simplest estimate for all densities is the smaller of the two values:

$$\omega_{\rm est}=\min\left(\omega_p\sqrt{\varepsilon_\infty/\varepsilon_0},\ \omega_T\right).$$

It has a kink where the two expressions meet. The exact solution must show how the kink is rounded and how large the error is there.

## Exact solution of the model

**Equations of motion.** Let $u$ and $x$ be the displacements of ions and carriers along $\mathbf q$, and $E$ the macroscopic field. A carrier has charge $-1$, so

$$\mu\ddot u=-\mu\omega_T^2u+ZE,\qquad m\ddot x=-E.$$

The polarization contains the ionic dipoles, the carrier dipoles and the response of the bound electrons:

$$\mathcal P=\frac{Zu}{\Omega}-nx+\frac{\varepsilon_\infty-1}{4\pi}E.$$

**Boundary condition on the field.** All charges are included in $\mathcal P$, so $\nabla\cdot\mathbf D=0$, or $\mathbf q\cdot\mathbf D=0$. In a longitudinal wave $\mathbf D$ is parallel to $\mathbf q$ and must therefore vanish. From $D=E+4\pi\mathcal P=0$,

$$E=-\frac{4\pi}{\varepsilon_\infty}\left(\frac{Zu}{\Omega}-nx\right).$$

In a transverse wave, $\mathbf q\cdot\mathbf D=0$ holds for any amplitude. Maxwell's equations give $c^2q^2E=\omega^2D$ instead, so that $E\to0$ when $cq\gg\sqrt{\varepsilon_\infty}\,\omega$. The two transverse vibrations then stay at $\omega_T$, with or without carriers. At $q=5\times10^{-4}\ \mathrm{bohr}^{-1}$ and $n=10^{-7}\ \mathrm{bohr}^{-3}$, a solution with the full transverse field gives 1.1997 mHa, close to the limiting 1.2 mHa.

**The crystal without carriers.** Setting $n=0$ and inserting $E$ in the ion equation gives

$$\omega_L^2=\omega_T^2+S,\qquad S=\frac{4\pi Z^2}{\mu\Omega\varepsilon_\infty}.$$

In a static field, force balance gives $u=ZE/(\mu\omega_T^2)$. The displacement field is $D=\varepsilon_\infty E+4\pi Zu/\Omega$, hence

$$\varepsilon_0=\varepsilon_\infty+\frac{4\pi Z^2}{\mu\Omega\omega_T^2}
=\varepsilon_\infty\left(1+\frac{S}{\omega_T^2}\right)
=\varepsilon_\infty\frac{\omega_L^2}{\omega_T^2}.$$

This is the Lyddane–Sachs–Teller relation. It will turn a ratio of frequencies into the required ratio of dielectric constants.

**The coupled modes.** With carriers present, inserting $E$ in both equations gives

$$\mu\ddot u=-\mu(\omega_T^2+S)u+\frac{4\pi Zn}{\varepsilon_\infty}x,$$

$$m\ddot x=\frac{4\pi Z}{\Omega\varepsilon_\infty}u-\frac{4\pi n}{\varepsilon_\infty}x.$$

The coupling becomes symmetric in the coordinates $U=\sqrt{\mu/\Omega}\,u$ and $X=\sqrt{nm}\,x$, whose squared velocities give twice the kinetic energies per volume. In both equations the coupling coefficient is then

$$\frac{4\pi Z}{\varepsilon_\infty}\sqrt{\frac{n}{\mu\Omega m}}=\sqrt{S}\,\omega_p .$$

Write $T=\omega_T^2$, $L=\omega_L^2=T+S$, $N=\omega_p^2$ and $y=\omega^2$. For oscillations at frequency $\omega$,

$$\begin{pmatrix}L&-\sqrt{SN}\\-\sqrt{SN}&N\end{pmatrix}
\begin{pmatrix}U\\X\end{pmatrix}=y\begin{pmatrix}U\\X\end{pmatrix}.$$

The determinant condition is $(L-y)(N-y)-SN=0$. Since $LN-SN=TN$,

$$f(y)=y^2-(L+N)y+NT=0,$$

and therefore

$$\omega_\pm^2=\tfrac12\left[\omega_L^2+\omega_p^2\pm
\sqrt{(\omega_L^2+\omega_p^2)^2-4\omega_p^2\omega_T^2}\right].$$

This answers question 1.

**Bounds and monotonic growth.** Let $y_\pm=\omega_\pm^2$. Substitution gives

$$f(T)=-TS,\qquad f(L)=-NS,\qquad f(N)=-NS.$$

All three are negative for $n>0$. An upward parabola is negative only between its roots, so $T$, $L$ and $N$ all lie between $y_-$ and $y_+$. In particular $\omega_-<\omega_T$. The product of the roots is $y_-y_+=NT$, and $y_+>L$, so

$$y_-=\frac{NT}{y_+}<\frac{NT}{L}=\omega_p^2\frac{\varepsilon_\infty}{\varepsilon_0}.$$

The lower branch lies below both parts of the scaling estimate at every finite density.

Differentiating $f(y)=0$ with respect to $N$ gives $(2y-L-N)\,dy/dN=y-T$. Because $L+N=y_++y_-$, the bracket is $\mp(y_+-y_-)$ for $y=y_\mp$. Thus

$$\frac{dy_-}{dN}=\frac{T-y_-}{y_+-y_-}>0,\qquad
\frac{dy_+}{dN}=\frac{y_+-T}{y_+-y_-}>0,$$

and both branches rise with density.

**Low density.** At $N=0$ the roots are $y_-=0$ and $y_+=L$. The derivative of $y_+$ there is $(L-T)/L=S/L$, so $y_+\approx L+NS/L$. Inserting this in $y_-=NT/y_+$ gives

$$\omega_-^2\approx\omega_p^2\frac{\varepsilon_\infty}{\varepsilon_0}
\left(1-\frac{\omega_p^2S}{\omega_L^4}\right).$$

**High density.** Since $y_-$ stays below $T$, the sum rule $y_+=L+N-y_-$ shows that $y_+/N\to1$. Then $y_-=NT/y_+\to T$. Using this limit once more in the sum gives $y_+\approx N+S$, and

$$\omega_-^2\approx\omega_T^2\left(1-\frac{S}{\omega_p^2}\right).$$

These two limits, with the monotonic growth between them, answer question 2. The upper branch runs from $\omega_L$ towards $\omega_p$.

**What oscillates.** The ion equation at frequency $\omega$ reads $(T-y)u=ZE/\mu$. The ionic polarization therefore obeys

$$\frac{4\pi Zu}{\Omega E}=\frac{\varepsilon_\infty S}{T-y}.$$

On the lower branch at low density $y\to0$, and the right side becomes $\varepsilon_\infty S/T=\varepsilon_0-\varepsilon_\infty$. This is the static ionic response assumed in the estimate.

The ratio of the field force to the magnitude of the spring force, both measured along $u$, is

$$\frac{ZE}{\mu\omega_T^2u}=1-\frac{y}{T}.$$

In the LO vibration without carriers it is $-S/T$: the field opposes the displacement and stiffens the mode. On the lower branch it is positive because $y_-<T$. The carriers more than cancel the ionic field, and the net field softens the mode. At high density the ratio falls as $S/N$, which confirms that the field disappears from the ionic motion.

The ions' share $w$ of the kinetic energy in the lower mode is $U^2/(U^2+X^2)$. The first diagonal element of the matrix is the average of its eigenvalues weighted by the ionic content of each mode, $L=wy_-+(1-w)y_+$. Hence

$$w=\frac{y_+-L}{y_+-y_-}.$$

It grows from 0 at low density to 1 at high density, so the lower mode changes from plasmon to phonon.

**Smallest separation.** The sum and product of the roots give

$$(\omega_+-\omega_-)^2=L+N-2\omega_p\omega_T=(\omega_p-\omega_T)^2+S.$$

The minimum is $\sqrt S=\sqrt{\omega_L^2-\omega_T^2}$, at $\omega_p=\omega_T$. The closest approach therefore occurs where the plasma frequency meets the TO frequency, not the LO frequency. This answers question 3.

## Numerical evaluation

For the stated parameters,

$$S=\frac{4\pi\times 2^2}{66000\times300\times10}=2.539\times10^{-7}\ \mathrm{Ha}^2=0.2539\ \mathrm{mHa}^2.$$

With $T=1.440\ \mathrm{mHa}^2$ this gives $L=1.694\ \mathrm{mHa}^2$, $\omega_L=1.3015$ mHa and $\varepsilon_0=11.76$.

At $n=10^{-7}\ \mathrm{bohr}^{-3}$, which is $6.7\times10^{17}\ \mathrm{cm}^{-3}$,

$$N=\frac{4\pi\times10^{-7}}{0.07\times10}=1.795\times10^{-6}\ \mathrm{Ha}^2=1.795\ \mathrm{mHa}^2.$$

In units of $\mathrm{mHa}^2$, the sum is $L+N=3.489$ and the square root is

$$\sqrt{3.489^2-4\times1.795\times1.440}=1.354.$$

Half the difference and half the sum give $y_-=1.068$ and $y_+=2.422$. The frequencies are $\omega_-=1.033$ mHa (28.1 meV) and $\omega_+=1.556$ mHa (42.3 meV). The ionic share of the lower mode is $w=(2.422-1.694)/1.354=0.54$, so at this density it is neither mainly plasmon nor mainly phonon.

The smallest separation is $\sqrt S=0.504$ mHa (13.7 meV). It occurs at

$$n=\frac{m\varepsilon_\infty\omega_T^2}{4\pi}=8.02\times10^{-8}\ \mathrm{bohr}^{-3},$$

or $5.4\times10^{17}\ \mathrm{cm}^{-3}$.

## Comparison of estimate and solution

The frequencies below are in mHa. The excess is that of the estimate relative to the exact $\omega_-$ of the model.

| $n$ (bohr$^{-3}$) | $\omega_{\rm est}$ | $\omega_-$ | excess | $\omega_+$ |
|---|---|---|---|---|
| $10^{-9}$ | 0.124 | 0.123 | 0.1% | 1.303 |
| $10^{-8}$ | 0.391 | 0.387 | 0.9% | 1.313 |
| $3\times10^{-8}$ | 0.677 | 0.656 | 3% | 1.342 |
| $10^{-7}$ | 1.200 | 1.033 | 16% | 1.556 |
| $3\times10^{-7}$ | 1.200 | 1.164 | 3% | 2.393 |
| $10^{-6}$ | 1.200 | 1.191 | 0.8% | 4.269 |

The error can be found in closed form. Below the kink $\omega_{\rm est}^2=NT/L$; above it $\omega_{\rm est}^2=T$. Dividing by $y_-=NT/y_+$ gives $y_+/L$ and $y_+/N$ respectively, or

$$\left(\frac{\omega_{\rm est}}{\omega_-}\right)^2=\frac{y_+}{\max(L,N)}.$$

Below the kink this ratio rises with density, because $y_+$ does. The formula for $y_+$ is symmetric in $L$ and $N$ apart from the product $NT$. With $r=N/L$,

$$\frac{y_+}{L}=\tfrac12\left[1+r+\sqrt{(1+r)^2-4rT/L}\right],$$

and dividing by $r$ gives the same function of $1/r$. The error is therefore symmetric on a logarithmic density scale about $N=L$, which explains the nearly equal entries on either side of the kink. It is largest at $N=L$, where

$$\left(\frac{\omega_{\rm est}}{\omega_-}\right)^2=1+\sqrt{1-\frac TL}
=1+\sqrt{1-\frac{1.440}{1.694}}=1.39.$$

The estimate is thus at most 18% too high for these parameters. The worst density, $m\varepsilon_\infty\omega_L^2/4\pi=9.4\times10^{-8}\ \mathrm{bohr}^{-3}$, lies slightly above that of closest approach, since one is set by $\omega_p=\omega_L$ and the other by $\omega_p=\omega_T$.

## Where the result fails

The local response requires $q\ll\omega_-/v$, where $v$ is a typical carrier speed. At room temperature the carriers at the lower densities in the table are not degenerate, and $v$ is their thermal speed. For degenerate carriers $v$ is the Fermi velocity $v_F=(3\pi^2n)^{1/3}/m$. At high density $\omega_-$ saturates while $v_F$ grows, so the range of $q$ in which the response is local at $\omega_-$ shrinks as $n^{-1/3}$. The frequencies themselves are less sensitive. At $qv_F\sim\omega_T$ the carriers still screen strongly, by a factor of order $3\omega_p^2/(qv_F)^2$, so the lower mode stays close to $\omega_T$ until $q$ becomes a sizeable fraction of $\omega_p/v_F$. That scale also limits the formula for $\omega_+$, and it grows as $n^{1/6}$. Backscattering of visible light probes $q\approx5\times10^{-3}\ \mathrm{bohr}^{-1}$, where $qv/\omega_-$ is about 1 or larger for every row of the table, so such spectra need the nonlocal response. In real GaAs the parabolic band also fails at the upper end of the table: at $10^{-6}\ \mathrm{bohr}^{-3}$ the Fermi energy is about 0.19 eV, and the mass entering $\omega_p$ is appreciably larger than its band-edge value. Damping must also be small compared with the frequencies and with the separation of the branches if the undamped formulas are to give the mode frequencies accurately. Moderate damping broadens the modes and shifts their frequencies. At the lowest density in the table, a room-temperature mobility of several thousand cm$^2$/Vs gives a scattering rate comparable with $\omega_-$, so the lower branch is not a sharp mode there. A carrier scattering rate $\gamma$ replaces $\omega_p^2/\omega^2$ by $\omega_p^2/(\omega^2+i\gamma\omega)$ in the carrier response. When $\gamma\gg\omega_L$ and also $\gamma\gg\omega_p^2/\omega_L$, the carriers no longer screen the ionic field, and a single sharp vibration near $\omega_L$ returns. At high density the second condition is the stricter one; for $\omega_L\ll\gamma\ll\omega_p^2/\omega_L$ the phonon stays near $\omega_T$.

The order of limits matters for density functional perturbation theory. An adiabatic phonon calculation with carriers present uses their static response, which belongs to $\omega\ll qv_F$. In the Thomas–Fermi approximation this response replaces $\varepsilon_\infty$ by $\varepsilon_\infty(1+k_s^2/q^2)$, where $k_s$ is the inverse screening length. The field of the ions then vanishes as $q\to0$, and the longitudinal phonon falls to $\omega_T$ at any nonzero density. The coupled branches belong to the opposite order, $qv_F\ll\omega$, in which the inertia of the carriers is kept. To obtain them, one can take $\omega_T$, $Z$ and $\varepsilon_\infty$ from a calculation for the undoped crystal and add the dynamical carrier response as above.

The numerical output below lists the branches, the mode character and the checks of both limits.

## Values computed for the example and the checks

```
Born charge 2.0 e; reduced ion mass 66000 m_e
cell volume 300 bohr^3; carrier mass 0.07 m_e
eps_inf 10.00; eps0 11.7630 (dimensionless)
wT 1.2000 mHa = 32.65 meV
wL 1.3015 mHa = 35.42 meV
wL^2/wT^2 1.17630; eps0/eps_inf 1.17630
sqrt(eps_inf/eps0) 0.92202
Worked density n = 1.0e-07 bohr^-3 = 6.748e+17 cm^-3
wT^2 1.44000; wL^2 1.69387; wp^2 1.79520 mHa^2
wL^2+wp^2 3.48906; square root 1.35397 mHa^2
w-^2 1.06755; w+^2 2.42151 mHa^2
w- 1.0332 mHa = 28.12 meV
w+ 1.5561 mHa = 42.34 meV
Table: n in bohr^-3; frequencies in mHa; last two dimensionless
line = wp*sqrt(eps_inf/eps0); ion = ion kinetic share of w- mode
force = field force / spring force on ions in w- mode
n         wp      line    w-      w+      ion     force
1.0e-10   0.0424  0.0391  0.0391  1.3016  0.0002  0.9989
1.0e-09   0.1340  0.1235  0.1234  1.3025  0.0016  0.9894
1.0e-08   0.4237  0.3907  0.3873  1.3128  0.0188  0.8958
3.0e-08   0.7339  0.6766  0.6560  1.3424  0.0789  0.7011
1.0e-07   1.3398  1.2354  1.0332  1.5561  0.5374  0.2586
3.0e-07   2.3207  2.1397  1.1639  2.3926  0.9224  0.0592
1.0e-06   4.2370  3.9066  1.1909  4.2694  0.9836  0.0151
n=1e-10 bohr^-3: ionic 4piP/E 1.7648, eps0-eps_inf 1.7630
low-density correction, computed/predicted 1.0007
high-density correction at n=1e-04 bohr^-3, computed/predicted 1.0007
closest approach: n 8.021e-08 bohr^-3 = 5.413e+17 cm^-3
smallest gap 0.5039 mHa = 13.71 meV
transverse test wavevector q 5.0e-04 bohr^-1
n=1e-07 bohr^-3: transverse phonon 1.19968 mHa; q*vF/wT 0.085
n=1e-06 bohr^-3: transverse phonon 1.19969 mHa; q*vF/wT 0.184
```
